# Mean Snapshot Valence Maximum Versus the Maximum of the Averaged Hamiltonian: a numerical check

```python
"""
Result under test: for Hermitian valence-manifold matrices H_s with mean Hbar,
    mean_s lambda_max(H_s) >= lambda_max(Hbar).
lambda_max is the largest eigenvalue, here the valence maximum.
The excess Delta is the left side minus the right side.
Example: O 2p orbitals on the simple cubic oxygen lattice of a cubic-HfO2-like
oxide, with Hf in alternate cubes. Parameters are rough typical values.
Lengths are in nm and energies in eV unless a printed label says meV.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh

rng = np.random.default_rng(12)


def top(matrix):
    return np.linalg.eigvalsh(matrix)[-1]


def random_hermitian(n):
    a = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return (a + a.conj().T) / 2


# ---------- general matrix tests ----------
smallest_excess = np.inf
for trial in range(100):
    hs = np.array([random_hermitian(5) for _ in range(6)])
    p = rng.dirichlet(np.ones(6))
    hbar = np.einsum("s,sij->ij", p, hs)
    left = sum(w * top(h) for w, h in zip(p, hs))
    excess = left - top(hbar)
    ceiling = sum(w * top(h - hbar) for w, h in zip(p, hs))
    assert -1e-12 <= excess <= ceiling + 1e-12
    smallest_excess = min(smallest_excess, excess)
    # a different basis rotation in every snapshot
    qs = [np.linalg.qr(random_hermitian(5))[0] for _ in range(6)]
    rotated = sum(w * q.conj().T @ h @ q for w, q, h in zip(p, qs, hs))
    assert left >= top(rotated) - 1e-12
    assert np.linalg.norm(rotated - hbar) > 1e-3

# convexity along a line, and its failure for an interior eigenvalue
a, b = random_hermitian(6), random_hermitian(6)
levels = np.array([np.linalg.eigvalsh(a + t * b)
                   for t in np.linspace(-2, 2, 201)])
bends = np.diff(levels, n=2, axis=0)
assert bends[:, -1].min() > -1e-11
assert bends[:, 2].min() < -1e-5

# second-order excess for a nondegenerate top level
h0 = np.diag(-np.arange(5.0))
v = random_hermitian(5)
eps = 1e-3
direct = (top(h0 + eps * v) + top(h0 - eps * v)) / 2 - top(h0)
second = eps**2 * sum(abs(v[n, 0])**2 / n for n in range(1, 5))
assert abs(direct / second - 1) < 1e-3

# equality with a shared top vector; strict excess with tilted top vectors
shared = []
for s in range(4):
    h = np.zeros((4, 4), complex)
    h[1:, 1:] = random_hermitian(3)
    h[0, 0] = top(h[1:, 1:]) + 1 + s
    shared.append(h)
assert abs(np.mean([top(h) for h in shared])
           - top(np.mean(shared, axis=0))) < 1e-11
theta = 0.4
sz, sx = np.diag([1.0, -1.0]), np.array([[0.0, 1.0], [1.0, 0.0]])
pair = [np.cos(theta) * sz + sign * np.sin(theta) * sx for sign in (1, -1)]
tilt_excess = np.mean([top(h) for h in pair]) - top(sum(pair) / 2)
assert abs(tilt_excess - (1 - np.cos(theta))) < 1e-12

# degenerate two-level top split by sz and sx terms whose coefficients are
# independent Gaussians of unit standard deviation
x, wx = np.polynomial.hermite_e.hermegauss(40)
wx = wx / wx.sum()
degenerate_mean = sum(wi * wj * top(xi * sz + xj * sx)
                      for xi, wi in zip(x, wx) for xj, wj in zip(x, wx))
assert abs(degenerate_mean - np.sqrt(np.pi / 2)) < 5e-3

# a conduction level with alternating coupling breaks the inequality
toy_gap, toy_w = 6.0, 1.0
toy = [np.array([[0, s * toy_w], [s * toy_w, toy_gap]]) for s in (1, -1)]
toy_shift = (np.mean([np.linalg.eigvalsh(h)[0] for h in toy])
             - np.linalg.eigvalsh(sum(toy) / 2)[0])
toy_formula = toy_gap / 2 - np.sqrt(toy_gap**2 / 4 + toy_w**2)
assert toy_shift < 0 and abs(toy_shift - toy_formula) < 1e-12

# ---------- oxide model parameters ----------
d_oo = 0.255                       # O-O spacing
d_hfo = d_oo * np.sqrt(3) / 2      # Hf-O spacing
v_sigma, v_pi = 0.60, -0.10        # p-p hopping energies
decay = 0.085                      # hopping decay length
eps_inf = 4.5                      # electronic permittivity
charge_o, charge_hf = 2.0, 4.0     # magnitudes of formal charges
mass_o, mass_hf = 16.0, 178.5      # atomic mass units
quantum_o, quantum_hf = 0.050, 0.020  # vibrational quanta
temperature = 300.0
hot_temperature = 400.0
conduction_above = 6.0             # conduction orbital above static edge
v_cond = 2.0                       # Hf orbital to O p coupling
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9 / eps_inf


def rms_displacement(mass, quantum, temp):
    """Thermal rms displacement per Cartesian component, in nm."""
    omega = quantum * sc.e / sc.hbar
    half = quantum * sc.e / (2 * sc.k * temp)
    u2 = sc.hbar / (2 * mass * sc.atomic_mass * omega) / np.tanh(half)
    return np.sqrt(u2) * 1e9


u_o = rms_displacement(mass_o, quantum_o, temperature)
u_hf = rms_displacement(mass_hf, quantum_hf, temperature)
ladder = np.arange(400)
boltz = np.exp(-ladder * quantum_o * sc.e / (sc.k * temperature))
u2_ladder = (sc.hbar**2 / (mass_o * sc.atomic_mass * quantum_o * sc.e)
             * np.sum((ladder + 0.5) * boltz) / boltz.sum())
assert abs(np.sqrt(u2_ladder) * 1e9 / u_o - 1) < 1e-10


class OxideCell:
    """Periodic cell of size**3 oxygen ions; size must be even."""

    def __init__(self, size, all_ions=False):
        self.size = size
        self.o = np.array(list(itertools.product(range(size), repeat=3)))
        self.n = len(self.o)
        self.hf = self.o[self.o.sum(axis=1) % 2 == 0]
        self.field_o = self.response(self.o, -charge_o, 1.0, all_ions)
        self.field_hf = self.response(self.hf + 0.5, charge_hf,
                                      np.sqrt(3) / 2, all_ions)

    def index(self, xyz):
        xyz = xyz % self.size
        return (xyz[:, 0] * self.size + xyz[:, 1]) * self.size + xyz[:, 2]

    def response(self, ions, charge, shell, all_ions):
        """Linear change of electron site energy per ion displacement."""
        half = self.size / 2
        r = (ions[None] - self.o[:, None] + half) % self.size - half
        dist = np.linalg.norm(r, axis=2)
        keep = dist > 1e-9
        if not all_ions:
            keep &= dist < shell + 1e-6
        # opposite periodic images cancel for components on the boundary
        numerator = np.where(np.abs(np.abs(r) - half) < 1e-9, 0, r)
        safe = np.where(keep, dist, 1.0)
        factor = np.where(keep, charge * coulomb / (d_oo**2 * safe**3), 0)
        return factor[:, :, None] * numerator

    def matrix(self, move_o, move_hf, conduction=False):
        h = np.zeros((self.n, 3, self.n, 3))
        i = np.arange(self.n)
        for axis in range(3):
            step = np.eye(3, dtype=int)[axis]
            j = self.index(self.o + step)
            bond = d_oo * step + move_o[j] - move_o
            dist = np.linalg.norm(bond, axis=1)
            unit = bond / dist[:, None]
            hop = (v_pi * np.eye(3) + (v_sigma - v_pi)
                   * unit[:, :, None] * unit[:, None, :])
            hop = hop * np.exp(-(dist - d_oo) / decay)[:, None, None]
            h[i, :, j, :] += hop
            h[j, :, i, :] += hop
        h = h.reshape(3 * self.n, 3 * self.n)
        site = (np.einsum("ija,ja->i", self.field_o, move_o)
                + np.einsum("ija,ja->i", self.field_hf, move_hf))
        h[np.diag_indices(3 * self.n)] += np.repeat(site, 3)
        if not conduction:
            return h
        m = len(self.hf)
        link = np.zeros((m, self.n, 3))
        for corner in itertools.product((0, 1), repeat=3):
            j = self.index(self.hf + np.array(corner))
            bond = (np.array(corner) - 0.5) * d_oo + move_o[j] - move_hf
            dist = np.linalg.norm(bond, axis=1)
            strength = v_cond * np.exp(-(dist - d_hfo) / decay)
            link[np.arange(m), j] += strength[:, None] * bond / dist[:, None]
        link = link.reshape(m, 3 * self.n)
        level = static_edge + conduction_above
        return np.block([[h, link.T], [link, level * np.eye(m)]])


def snapshots(cell, count, amp_o, amp_hf, conduction=False):
    """Matrices and valence maxima; the same seed gives the same motion."""
    draw = np.random.default_rng(2024)
    matrices, edges = [], []
    k = 3 * cell.n - 1
    for _ in range(count):
        move_o = amp_o * draw.normal(size=(cell.n, 3))
        move_hf = amp_hf * draw.normal(size=(len(cell.hf), 3))
        h = cell.matrix(move_o, move_hf, conduction)
        matrices.append(h)
        edges.append(eigh(h, eigvals_only=True, subset_by_index=[k, k])[0])
    return np.array(matrices), np.array(edges)


def ensemble_edge(amp_o):
    """Top of the ensemble-averaged matrix from averaged hoppings."""
    g, w = np.polynomial.hermite_e.hermegauss(14)
    w = w / w.sum()
    gx, gy, gz = np.meshgrid(g, g, g, indexing="ij")
    weight = w[:, None, None] * w[None, :, None] * w[None, None, :]
    s = np.sqrt(2) * amp_o
    bx, by, bz = d_oo + s * gx, s * gy, s * gz
    dist = np.sqrt(bx**2 + by**2 + bz**2)
    f = weight * np.exp(-(dist - d_oo) / decay)
    along = np.sum(f * (v_pi + (v_sigma - v_pi) * (bx / dist)**2))
    across = np.sum(f * (v_pi + (v_sigma - v_pi) * (by / dist)**2))
    return 2 * abs(along) + 4 * abs(across)


# ---------- main example ----------
cell = OxideCell(4)
static_edge = top(cell.matrix(np.zeros((cell.n, 3)),
                              np.zeros((len(cell.hf), 3))))
assert abs(static_edge - ensemble_edge(0.0)) < 1e-10
count = 120
hs, edges = snapshots(cell, count, u_o, u_hf)
hbar = hs.mean(axis=0)
energies, vectors = np.linalg.eigh(hbar)
c0 = vectors[:, -1]
sample_edge = energies[-1]
exact_edge = ensemble_edge(u_o)
assert abs(sample_edge - exact_edge) < 0.003   # finite-sample noise

terms = edges - np.einsum("i,sij,j->s", c0, hs, c0)
delta = edges.mean() - sample_edge
assert terms.min() > -1e-10 and abs(terms.mean() - delta) < 1e-10
error = terms.std(ddof=1) / np.sqrt(count)
assert delta > 5 * error
upper = np.mean([top(h - hbar) for h in hs])
assert delta < upper

distance = sample_edge - energies
outside = distance > 0.05
assert np.count_nonzero(~outside) == 3         # threefold valence top
mixing = np.array([vectors.T @ ((h - hbar) @ c0) for h in hs])
estimate = np.sum(np.mean(mixing**2, axis=0)[outside] / distance[outside])
assert abs(estimate / delta - 1) < 0.4         # leading-order estimate only

site_rms = np.sqrt(np.mean([np.diag(h)[::3]**2 for h in hs]))
site_formula = np.sqrt(
    6 * (charge_o * coulomb / d_oo**2 * u_o)**2
    + 4 * (charge_hf * coulomb / d_hfo**2 * u_hf)**2)
assert abs(site_rms / site_formula - 1) < 0.05

# ---------- variations of the model ----------
# The conduction probe has one s-like orbital per Hf. Five Hf d orbitals lower
# the excess far more, so the probe does not give the size of that effect.
full, full_edges = snapshots(cell, count, u_o, u_hf, conduction=True)
assert np.all(full_edges <= edges + 1e-10)     # conduction pushes edge down
full_levels = np.linalg.eigvalsh(full.mean(axis=0))
full_gap = full_levels[3 * cell.n] - full_levels[3 * cell.n - 1]
assert full_gap > 4
delta_full = full_edges.mean() - full_levels[3 * cell.n - 1]
del full

hot_o = rms_displacement(mass_o, quantum_o, hot_temperature)
hot_hf = rms_displacement(mass_hf, quantum_hf, hot_temperature)
_, hot_edges = snapshots(cell, count, hot_o, hot_hf)
delta_hot = hot_edges.mean() - ensemble_edge(hot_o)

correlation = 0.3
cut = np.sqrt(1 - correlation)
_, cut_edges = snapshots(cell, count, cut * u_o, cut * u_hf)
delta_cut = cut_edges.mean() - ensemble_edge(cut * u_o)
assert abs(delta_cut / delta - (1 - correlation)) < 0.1

polar = OxideCell(4, all_ions=True)
polar_hs, polar_edges = snapshots(polar, count, u_o, u_hf)
delta_polar = polar_edges.mean() - exact_edge
polar_rms = np.sqrt(np.mean([np.diag(h)[::3]**2 for h in polar_hs]))
del polar_hs

large = OxideCell(6)
large_count = 16
_, large_edges = snapshots(large, large_count, u_o, u_hf)
delta_large = large_edges.mean() - exact_edge
large_error = large_edges.std(ddof=1) / np.sqrt(large_count)

# ---------- printed numbers ----------
print(f"Random sets: smallest excess = {smallest_excess:.4f} (dimensionless)")
print(f"Tilted pair: angle theta = {theta:.2f} rad")
print(f"Tilted pair: excess = {tilt_excess:.5f} (dimensionless)")
print(f"Degenerate pair: mean top / sigma, approximate quadrature = {degenerate_mean:.4f}")
print(f"Counterexample: gap = {toy_gap:.1f} eV, coupling = {toy_w:.1f} eV")
print(f"Counterexample: mean edge minus averaged edge = {toy_shift:.4f} eV")
print(f"O-O spacing = {d_oo:.3f} nm")
print(f"Hf-O spacing = {d_hfo:.4f} nm")
print(f"Hopping sigma = {v_sigma:.2f} eV, pi = {v_pi:.2f} eV")
print(f"Hopping decay length = {decay:.3f} nm")
print(f"Electronic permittivity = {eps_inf:.1f}")
print(f"Ion charges: O = {-charge_o:.0f} e, Hf = {charge_hf:.0f} e")
print(f"Masses: O = {mass_o:.1f} u, Hf = {mass_hf:.1f} u")
print(f"Quanta: O = {quantum_o:.3f} eV, Hf = {quantum_hf:.3f} eV")
print(f"Temperature = {temperature:.0f} K")
print(f"Rms displacement per component: O = {u_o:.5f} nm")
print(f"Rms displacement per component: Hf = {u_hf:.5f} nm")
print(f"Cell: {cell.n} O, {len(cell.hf)} Hf, {3 * cell.n} p orbitals")
print(f"Snapshots = {count}")
print(f"Rms site energy, sampled = {site_rms:.4f} eV")
print(f"Rms site energy, shell formula = {site_formula:.4f} eV")
print(f"Static-geometry edge = {static_edge:.4f} eV")
print(f"Averaged-matrix edge, sample = {sample_edge:.4f} eV")
print(f"Averaged-matrix edge, quadrature = {exact_edge:.4f} eV")
print(f"Mean snapshot edge = {edges.mean():.4f} eV")
print(f"Excess Delta = {1e3 * delta:.1f} meV")
print(f"Excess Delta (converted) = {delta:.4f} eV")
print(f"Standard error of Delta = {1e3 * error:.1f} meV")
print(f"Smallest single-snapshot term = {1e3 * terms.min():.1f} meV")
print(f"Second-order estimate = {1e3 * estimate:.1f} meV")
print(f"Upper bound on Delta = {1e3 * upper:.1f} meV")
print(f"Conduction probe: orbital {conduction_above:.1f} eV above edge")
print(f"Conduction probe: coupling = {v_cond:.1f} eV")
print(f"Conduction probe: gap of averaged matrix = {full_gap:.2f} eV")
print(f"Conduction probe: excess = {1e3 * delta_full:.1f} meV")
print(f"Hot case: temperature = {hot_temperature:.0f} K")
print(f"Hot case: excess = {1e3 * delta_hot:.1f} meV")
print(f"Correlated motion: relative variance cut = {correlation:.2f}")
print(f"Correlated motion: excess = {1e3 * delta_cut:.1f} meV")
print(f"All ions in cell: rms site energy = {polar_rms:.4f} eV")
print(f"All ions in cell: excess = {1e3 * delta_polar:.1f} meV")
print(f"Larger cell: {large.n} O, {large_count} snapshots")
print(f"Larger cell: excess = {1e3 * delta_large:.1f} meV")
print(f"Larger cell: standard error = {1e3 * large_error:.1f} meV")
print("PASS")
```

Printed output:

```
Random sets: smallest excess = 0.6963 (dimensionless)
Tilted pair: angle theta = 0.40 rad
Tilted pair: excess = 0.07894 (dimensionless)
Degenerate pair: mean top / sigma, approximate quadrature = 1.2546
Counterexample: gap = 6.0 eV, coupling = 1.0 eV
Counterexample: mean edge minus averaged edge = -0.1623 eV
O-O spacing = 0.255 nm
Hf-O spacing = 0.2208 nm
Hopping sigma = 0.60 eV, pi = -0.10 eV
Hopping decay length = 0.085 nm
Electronic permittivity = 4.5
Ion charges: O = -2 e, Hf = 4 e
Masses: O = 16.0 u, Hf = 178.5 u
Quanta: O = 0.050 eV, Hf = 0.020 eV
Temperature = 300 K
Rms displacement per component: O = 0.00591 nm
Rms displacement per component: Hf = 0.00399 nm
Cell: 64 O, 32 Hf, 192 p orbitals
Snapshots = 120
Rms site energy, sampled = 0.2523 eV
Rms site energy, shell formula = 0.2531 eV
Static-geometry edge = 1.6000 eV
Averaged-matrix edge, sample = 1.5977 eV
Averaged-matrix edge, quadrature = 1.5965 eV
Mean snapshot edge = 1.7162 eV
Excess Delta = 118.4 meV
Excess Delta (converted) = 0.1184 eV
Standard error of Delta = 3.5 meV
Smallest single-snapshot term = 39.4 meV
Second-order estimate = 90.5 meV
Upper bound on Delta = 674.0 meV
Conduction probe: orbital 6.0 eV above edge
Conduction probe: coupling = 2.0 eV
Conduction probe: gap of averaged matrix = 6.00 eV
Conduction probe: excess = 113.5 meV
Hot case: temperature = 400 K
Hot case: excess = 156.0 meV
Correlated motion: relative variance cut = 0.30
Correlated motion: excess = 80.8 meV
All ions in cell: rms site energy = 0.3034 eV
All ions in cell: excess = 235.5 meV
Larger cell: 216 O, 16 snapshots
Larger cell: excess = 125.4 meV
Larger cell: standard error = 5.7 meV
PASS
```
